# Carrier freeze-out with and without compensating acceptors: test program

```python
"""Freeze-out of electrons from donors, with and without acceptors.

Result under test: with n1 = (N_c/2) exp(-E_D/kT) the electron density n obeys
    n (n + N_A) / (N_D - N_A - n) = n1,
so n ~ T^(3/4) exp(-E_D/2kT) without acceptors while n << N_D, and
n ~ T^(3/2) exp(-E_D/kT) once n << N_A and n << N_D - N_A. The bend n = N_A lies where
n1 = 2 K^2 N_D / (1 - 2K), with K = N_A/N_D < 1/2.
Symbols: N_D donors, N_A acceptors, E_D donor binding energy, N_c effective
density of states, mu Fermi level measured from the band edge.
Densities are in cm^-3, energies in eV, temperatures in K.
The independent side solves charge neutrality for mu with a Fermi-Dirac band
integral and explicit statistical weights of the donor states.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, lambertw

KB = const.k / const.e
E_D = 0.045            # rough value for phosphorus in silicon
N_D = 1.0e15
K_MAIN = 1.0e-3
M_LONG, M_TRANS, VALLEYS = 0.92, 0.19, 6
EPS_R = 11.7
GROUND = ((0.0, 2),)                   # (energy above ground state, degeneracy)
WITH_EXCITED = ((0.0, 2), (0.012, 10))  # rough valley-orbit split states
m_dos = (VALLEYS**2 * M_LONG * M_TRANS**2) ** (1 / 3)


def n_c(T):
    return 2e-6 * (2 * np.pi * m_dos * const.m_e * const.k * T / const.h**2) ** 1.5


def n1(T):
    return n_c(T) / 2 * np.exp(-E_D / (KB * T))


def n_formula(T, K):
    a, d = K * N_D, (1 - K) * N_D
    b = a + n1(T)
    return 2 * n1(T) * d / (b + np.sqrt(b * b + 4 * n1(T) * d))


def temperature_for(target, binding=E_D):
    """Temperature at which n1 equals target, by the Lambert function."""
    theta = binding / KB
    arg = 2 * theta / 3 * (n_c(1.0) / 2 / target) ** (2 / 3)
    return 2 * theta / (3 * lambertw(arg).real)


# ---- independent side: Fermi level from charge neutrality ----
nodes, weights = np.polynomial.legendre.leggauss(80)
u = 3.5 * (nodes + 1)                  # band energy = kT u^2
wu = 3.5 * weights


def band_density(mu, T):
    pref = (2 * m_dos * const.m_e * const.k * T / const.hbar**2) ** 1.5
    integral = np.sum(wu * 2 * u**2 * expit(mu / (KB * T) - u**2))
    return 1e-6 * pref / (2 * np.pi**2) * integral


def ionized_donors(mu, T, levels=GROUND):
    w = sum(g * np.exp((mu + E_D - de) / (KB * T)) for de, g in levels)
    return N_D / (1 + w)


def fermi_level(T, K, levels=GROUND):
    def excess(mu):
        return band_density(mu, T) + K * N_D - ionized_donors(mu, T, levels)
    return brentq(excess, -0.6, 0.02, xtol=1e-16, rtol=1e-15)


def n_full(T, K, levels=GROUND):
    return band_density(fermi_level(T, K, levels), T)


def activation(T, K, power=0.0):
    """-d ln(n / T^power) / d(1/kT) by central difference, in eV."""
    beta, h = 1 / (KB * T), 3e-4
    values = []
    for b in (beta * (1 + h), beta * (1 - h)):
        t = 1 / (KB * b)
        values.append(np.log(n_full(t, K)) - power * np.log(t))
    return -(values[0] - values[1]) / (2 * h * beta)


def log_slope(T, K):
    """d ln n / d ln n1 from the numerical solution."""
    return activation(T, K) / (E_D + 1.5 * KB * T)


# Effective density of states: sum over k-space of six ellipsoidal valleys
T_test = 30.0
product = 1.0
for mass in (M_LONG, M_TRANS, M_TRANS):
    k_scale = np.sqrt(2 * mass * const.m_e * const.k * T_test) / const.hbar
    k = np.linspace(-8, 8, 2001) * k_scale
    energy = const.hbar**2 * k**2 / (2 * mass * const.m_e)
    product *= np.sum(np.exp(-energy / (const.k * T_test))) * (k[1] - k[0])
nc_sum = 1e-6 * 2 * VALLEYS * product / (2 * np.pi) ** 3
assert abs(nc_sum / n_c(T_test) - 1) < 1e-8

# Closed form for n; the tolerance covers the small Fermi-Dirac correction
worst = 0.0
for K in (0.0, 1e-3, 1e-2, 0.1, 0.3, 0.6):
    for T in (15, 20, 30, 40, 50, 70, 100, 300):
        worst = max(worst, abs(n_formula(T, K) / n_full(T, K) - 1))
assert worst < 2e-4

# The two limiting laws, each with its own power of T removed
half_energy = activation(20.0, 0.0, 0.75)
full_energy = activation(15.0, K_MAIN, 1.5)
assert abs(half_energy / (E_D / 2) - 1) < 1e-3
assert abs(full_energy / E_D - 1) < 1e-3
assert abs(n_full(20.0, 0.0) / np.sqrt(n1(20.0) * N_D) - 1) < 1e-3
assert abs(n_full(15.0, K_MAIN) / (n1(15.0) * (1 - K_MAIN) / K_MAIN) - 1) < 1e-3

# Local slope as a function of n
for K in (1e-3, 0.1, 0.6):
    for T in (20.0, 35.0, 60.0):
        n = n_full(T, K)
        inverse = 1 + n / (n + K * N_D) + n / ((1 - K) * N_D - n)
        assert abs(log_slope(T, K) * inverse - 1) < 5e-4

# Crossover n = N_A, and the point where the slope is one half
rows = []
for K in (1e-4, 1e-3, 1e-2, 0.1, 0.3):
    a = K * N_D
    t_star = temperature_for(2 * K**2 * N_D / (1 - 2 * K))
    t_root = brentq(lambda T: np.log(n_full(T, K) / a), 12, 300)
    assert abs(t_star / t_root - 1) < 1e-4
    implicit = E_D / KB / np.log(n_c(t_root) * (1 - 2 * K) / (4 * K**2 * N_D))
    assert abs(implicit / t_root - 1) < 1e-3
    s_star = log_slope(t_root, K)
    assert abs(s_star / (2 * (1 - 2 * K) / (3 - 4 * K)) - 1) < 1e-3
    t_half = temperature_for(a)
    t_half_root = brentq(lambda T: log_slope(T, K) - 0.5, 15, 200)
    assert abs(t_half / t_half_root - 1) < 1e-3
    assert abs(n_full(t_half, K) / (np.sqrt(a * N_D) - a) - 1) < 1e-3
    lo, hi = t_half * 0.997, t_half * 1.003
    drift = (log_slope(hi, K) - log_slope(lo, K)) / np.log(n1(hi) / n1(lo))
    assert abs(drift / (-np.sqrt(K) / 4) - 1) < 2e-2
    rows.append((K, t_star, s_star, t_half, drift))

# For K above one half the density never reaches N_A
assert all(n_full(T, 0.6) < 0.6 * N_D for T in (30, 60, 100, 200, 300))

# Other convention: limiting laws extended from the numerical solution
t_cross = temperature_for(K_MAIN**2 * N_D / (1 - K_MAIN) ** 2)
extended = n_full(15.0, K_MAIN) * (t_cross / 15) ** 1.5 * np.exp(
    -E_D / KB * (1 / t_cross - 1 / 15))
assert abs(extended / n_full(t_cross, 0.0) - 1) < 2e-3

# ---- sizes of neglected effects at the main crossover ----
N_A = K_MAIN * N_D
T_S = temperature_for(2 * K_MAIN**2 * N_D / (1 - 2 * K_MAIN))
kT = KB * T_S
mu_s = fermi_level(T_S, K_MAIN)
t_excited = brentq(
    lambda T: np.log(n_full(T, K_MAIN, WITH_EXCITED) / N_A), 12, 100)
T_H = temperature_for(N_A)
extra_star = 5 * np.exp(-0.012 / kT)
extra_half = 5 * np.exp(-0.012 / (KB * T_H))
coul = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 100   # eV cm
dmu = 1e-4 * kT
charge = [ionized_donors(m, T_S) - band_density(m, T_S)
          for m in (mu_s - dmu, mu_s + dmu)]
screening = kT * (charge[0] - charge[1]) / (2 * dmu)
debye = np.sqrt(kT / (4 * np.pi * coul * screening))           # cm
shift = coul / debye
t_shift = temperature_for(2 * K_MAIN**2 * N_D / (1 - 2 * K_MAIN), E_D - shift)
spacing_energy = coul * N_D ** (1 / 3)
radius = coul / (2 * E_D)                                      # cm
field = 1.0                                                    # V/cm
r = np.geomspace(1e-6, 1e-2, 40001)
lowering = -np.max(-coul / r - field * r)
assert abs(lowering / (2 * np.sqrt(coul * field)) - 1) < 1e-5
mobility, sound = 2e4, 9e5             # rough values, cm^2/Vs and cm/s
n_i = n_c(300.0) * np.exp(-1.12 / (2 * KB * 300.0))  # equal band masses, rough

print(f"donor binding energy E_D = {1e3*E_D:.1f} meV; N_D = {N_D:.1e} cm^-3")
print(f"main compensation ratio K = {K_MAIN:.0e}; N_A = {N_A:.1e} cm^-3")
print(f"masses {M_LONG}, {M_TRANS} m_e; valleys {VALLEYS}; DOS mass {m_dos:.3f} m_e")
print(f"N_c(300 K) = {n_c(300.0):.3e} cm^-3")
print(f"largest relative error of closed form for n = {worst:.1e}")
print(f"K=0, 20 K: slope of n/T^(3/4) = {1e3*half_energy:.3f} meV")
print(f"K=1e-3, 15 K: slope of n/T^(3/2) = {1e3*full_energy:.3f} meV")
print("T (K) | n, K=0 | n, K=1e-3 (cm^-3) | raw slopes of n (meV)")
for T in (15, 20, 25, 30, 40, 50, 70, 100, 300):
    print(f"{T:4d} | {n_full(T, 0.0):.3e} | {n_full(T, K_MAIN):.3e} | "
          f"{1e3*activation(T, 0.0):.2f}, {1e3*activation(T, K_MAIN):.2f}")
print("K | T* (K), n=N_A | s at T* | T (K) at s=1/2 | ds/dln(n1) there")
for K, ts, ss, th, dr in rows:
    print(f"{K:.0e} | {ts:.2f} | {ss:.4f} | {th:.2f} | {dr:.4f}")
print(f"K=0.6: n(300 K)/N_A = {n_full(300.0, 0.6)/(0.6*N_D):.3f}, no crossing")
print(f"main case: T* = {T_S:.2f} K = {T_S-const.zero_Celsius:.2f} deg C")
print(f"kT* = {1e3*kT:.3f} meV; E_D/kT* = {E_D/kT:.2f}")
print(f"n1(T*) = {n1(T_S):.3e} cm^-3; N_c(T*) = {n_c(T_S):.3e} cm^-3")
print(f"Fermi level at T* = {1e3*mu_s:.2f} meV from band edge")
print(f"n at s=1/2 point, main case = {n_full(T_H, K_MAIN):.3e} cm^-3")
print(f"intersection of limiting laws, main case: T = {t_cross:.2f} K")
print("Neglected effects, main case at T* unless stated:")
print(f"excited states (10 at 12 meV, rough): T* becomes {t_excited:.2f} K")
print(f"their weight / ground weight: {extra_star:.3f}; at s=1/2: {extra_half:.3f}")
print(f"band degeneracy, n/(2^1.5 N_c) = {N_A/(2**1.5*n_c(T_S)):.1e}")
print(f"relative permittivity {EPS_R}; screening length {1e4*debye:.3f} um")
print(f"Coulomb lowering of E_D, estimate {1e3*shift:.3f} meV: T* {t_shift:.2f} K")
print(f"Coulomb energy at donor spacing = {1e3*spacing_energy:.2f} meV")
print(f"donor radius estimate {1e7*radius:.2f} nm; N_D radius^3 = {N_D*radius**3:.1e}")
print(f"field {field:.0f} V/cm: barrier lowering without screening {1e3*lowering:.3f} meV")
print(f"rough mobility {mobility:.0e} cm2/Vs, sound speed {sound:.0e} cm/s")
print(f"drift speed / sound speed = {mobility*field/sound:.3f}")
print(f"intrinsic density / N_D at 300 K (gap 1.12 eV, rough) = {n_i/N_D:.1e}")
print("finished without a failed check")
```

It prints:

```
donor binding energy E_D = 45.0 meV; N_D = 1.0e+15 cm^-3
main compensation ratio K = 1e-03; N_A = 1.0e+12 cm^-3
masses 0.92, 0.19 m_e; valleys 6; DOS mass 1.061 m_e
N_c(300 K) = 2.744e+19 cm^-3
largest relative error of closed form for n = 2.0e-05
K=0, 20 K: slope of n/T^(3/4) = 22.500 meV
K=1e-3, 15 K: slope of n/T^(3/2) = 45.000 meV
T (K) | n, K=0 | n, K=1e-3 (cm^-3) | raw slopes of n (meV)
  15 | 3.414e+08 | 1.164e+05 | 23.47, 46.94
  20 | 3.287e+10 | 1.078e+09 | 23.79, 47.53
  25 | 5.289e+11 | 2.277e+11 | 24.11, 40.68
  30 | 3.452e+12 | 2.987e+12 | 24.40, 27.90
  40 | 3.709e+13 | 3.659e+13 | 24.61, 24.94
  50 | 1.518e+14 | 1.513e+14 | 23.62, 23.69
  70 | 5.981e+14 | 5.974e+14 | 15.49, 15.51
 100 | 9.382e+14 | 9.373e+14 | 3.37, 3.37
 300 | 9.996e+14 | 9.986e+14 | 0.03, 0.03
K | T* (K), n=N_A | s at T* | T (K) at s=1/2 | ds/dln(n1) there
1e-04 | 22.36 | 0.6666 | 33.78 | -0.0025
1e-03 | 27.40 | 0.6662 | 39.04 | -0.0079
1e-02 | 35.26 | 0.6622 | 46.12 | -0.0250
1e-01 | 49.65 | 0.6154 | 56.07 | -0.0791
3e-01 | 65.02 | 0.4444 | 62.36 | -0.1369
K=0.6: n(300 K)/N_A = 0.666, no crossing
main case: T* = 27.40 K = -245.75 deg C
kT* = 2.361 meV; E_D/kT* = 19.06
n1(T*) = 2.004e+09 cm^-3; N_c(T*) = 7.575e+17 cm^-3
Fermi level at T* = -31.97 meV from band edge
n at s=1/2 point, main case = 3.062e+13 cm^-3
intersection of limiting laws, main case: T = 26.51 K
Neglected effects, main case at T* unless stated:
excited states (10 at 12 meV, rough): T* becomes 27.44 K
their weight / ground weight: 0.031; at s=1/2: 0.141
band degeneracy, n/(2^1.5 N_c) = 4.7e-07
relative permittivity 11.7; screening length 0.714 um
Coulomb lowering of E_D, estimate 0.172 meV: T* 27.30 K
Coulomb energy at donor spacing = 1.23 meV
donor radius estimate 1.37 nm; N_D radius^3 = 2.6e-06
field 1 V/cm: barrier lowering without screening 0.222 meV
rough mobility 2e+04 cm2/Vs, sound speed 9e+05 cm/s
drift speed / sound speed = 0.022
intrinsic density / N_D at 300 K (gap 1.12 eV, rough) = 1.1e-05
finished without a failed check
```
